# Extent of reaction and the dilution term

A change in concentration can come from reaction or from a change in volume. This guide separates the two, using hydrogen iodide gas as the running example:

$$2\,\mathrm{HI}\rightarrow \mathrm{H_2}+\mathrm{I_2}.$$

At each **Predict** prompt, write down your answer before reading on.

## Premises and conventions

1. The system is closed: no matter crosses its boundary.
2. One reaction changes the amounts $n_i$ of the species $A_i$, in the proportions of its balanced equation.
3. The mixture is uniform and fills a volume $V(t)>0$. Amounts and volume are differentiable in time.
4. The reaction is written $0=\sum_i \nu_i A_i$, with $\nu_i<0$ for reactants and $\nu_i>0$ for products.

For the reaction above, $\nu_{\mathrm{HI}}=-2$ and $\nu_{\mathrm{H_2}}=\nu_{\mathrm{I_2}}=1$.

## Step 1: One variable for all amounts

By premise 2, the changes $n_i-n_{i0}$ from the initial amounts are proportional to $\nu_i$. The quotient $(n_i-n_{i0})/\nu_i$ is therefore the same for every species. Call it the extent of reaction $\xi$:

$$n_i=n_{i0}+\nu_i\xi,\qquad dn_i=\nu_i\,d\xi,\qquad \xi(0)=0.$$

The extent has the unit of an amount, the mole.

**Predict:** how far can $\xi$ rise before some amount would become negative?

For a reactant, $n_i\ge 0$ means $n_{i0}-|\nu_i|\xi\ge 0$, so $\xi\le n_{i0}/|\nu_i|$. All reactants must satisfy this together, and the smallest bound decides:

$$\boxed{\;\xi_{\max}=\min_{\text{reactants}}\frac{n_{i0}}{|\nu_i|}\;}$$

At $\xi=\xi_{\max}\ge 0$ no reactant amount is negative, and no product amount lies below its initial value. The stoichiometry therefore permits this extent. Whether the reaction reaches it depends on the rate law, which has not yet been used.

## Step 2: From extent to concentration

Define the rate of reaction per volume and the concentration by

$$r=\frac{1}{V}\frac{d\xi}{dt},\qquad c_i=\frac{n_i}{V}.$$

**Predict:** both $n_i$ and $V$ may depend on time. How many terms will $dc_i/dt$ have?

The quotient rule gives two:

$$\frac{dc_i}{dt}=\frac{1}{V}\frac{dn_i}{dt}-\frac{n_i}{V^2}\frac{dV}{dt}.$$

In the first term, $dn_i/dt=\nu_i\,d\xi/dt=\nu_iVr$. In the second, $n_i/V=c_i$. Writing $d\ln V/dt$ for $(1/V)\,dV/dt$, we obtain

$$\boxed{\;\frac{dc_i}{dt}=\nu_i r-c_i\frac{d\ln V}{dt}\;}$$

The first term is the reaction. The second is dilution when $V$ grows and concentration when $V$ shrinks.

## Step 3: When the short formula is valid

Solving for the rate gives

$$r=\frac{1}{\nu_i}\left(\frac{dc_i}{dt}+c_i\frac{d\ln V}{dt}\right).$$

**Predict:** under what condition does this reduce to $r=(1/\nu_i)\,dc_i/dt$?

The condition is $c_i\,d\ln V/dt=0$. At a given instant, either the volume is stationary or species $i$ is absent. If the short formula is to hold for every species, and at least one of them is present, then $dV/dt=0$. Over a time interval, this means constant volume.

When the volume does change, the short formula returns

$$\frac{1}{\nu_i}\frac{dc_i}{dt}=r-\frac{c_i}{\nu_i}\frac{d\ln V}{dt}.$$

During expansion, it gives too large a value for a reactant that is present, because $\nu_i<0$. For a product that is present, it gives too small a value.

**Predict:** suppose an ideal gas mixture reacts at constant temperature and pressure behind a free piston. Does the decomposition of HI move the piston?

With $V=n_{\mathrm{tot}}RT/p$ and $dn_{\mathrm{tot}}/dt=\left(\sum_j\nu_j\right)Vr$,

$$\frac{d\ln V}{dt}=\frac{1}{n_{\mathrm{tot}}}\frac{dn_{\mathrm{tot}}}{dt}=\frac{r}{c_{\mathrm{tot}}}\sum_j\nu_j,\qquad c_{\mathrm{tot}}=\frac{n_{\mathrm{tot}}}{V}.$$

For HI the sum is $-2+1+1=0$, so the piston stays still. Under these conditions, this reaction has no dilution term.

## Step 4: Multiplying the equation by a factor

Multiply the balanced equation by $s>0$, so that $\nu_i'=s\nu_i$. The gas and its amounts are unchanged.

**Predict:** what happens to $\xi$, $r$ and the rate constant $k$?

The same change in amount must be described both ways: $\nu_i'\xi'=\nu_i\xi$. Hence

$$\xi'=\frac{\xi}{s},\qquad r'=\frac{1}{V}\frac{d\xi'}{dt}=\frac{r}{s},\qquad \xi'_{\max}=\frac{\xi_{\max}}{s}.$$

Now let the rate law be $r=k\,f(c_1,c_2,\ldots)$. Rewriting the balance does not alter how the rate depends on concentration, so $f$ and its exponents are kept. Then $r'=r/s$ requires

$$\boxed{\;k'=\frac{k}{s}\;}$$

The product $\nu_i'r'=\nu_ir$ is unchanged, and so is the predicted $dc_i/dt$. A rate constant therefore has to be quoted together with the equation that defines $r$.

## Step 5: A rate law for the rigid bulb

For the illustration, assume a model in which the forward reaction is second order in HI and there is no reverse reaction:

$$r=k\,c_{\mathrm{HI}}^2.$$

In a rigid bulb $d\ln V/dt=0$, so Step 2 gives $dc_{\mathrm{HI}}/dt=-2k\,c_{\mathrm{HI}}^2$.

**Predict:** which function of $c_{\mathrm{HI}}$ grows linearly in time?

It is the reciprocal, since

$$\frac{d}{dt}\frac{1}{c_{\mathrm{HI}}}=-\frac{1}{c_{\mathrm{HI}}^2}\frac{dc_{\mathrm{HI}}}{dt}=2k.$$

Integration from the initial concentration $c_0>0$, at constant temperature and hence constant $k$, gives

$$c_{\mathrm{HI}}(t)=\frac{c_0}{1+2kc_0t},\qquad \xi(t)=\frac{V}{2}\left[c_0-c_{\mathrm{HI}}(t)\right].$$

As $t\to\infty$, $c_{\mathrm{HI}}\to0$ and $\xi\to Vc_0/2=\xi_{\max}$. In this model, the stoichiometric limit is approached at long times.

## Numerical illustration: HI in a sealed bulb at 700 K

A sealed bulb of volume 1000 cm³ initially holds pure HI at 50000 Pa and 700 K. Treat the gas as ideal and keep its temperature constant. The rate constant is an assumed model parameter, $k=$ 10⁻⁶ $\mathrm{m^3\,mol^{-1}\,s^{-1}}$, for the equation $2\,\mathrm{HI}\rightarrow\mathrm{H_2}+\mathrm{I_2}$.

**The limit.** The initial amount is $n_0=p_0V/(RT)=$ 0.00859 mol, and the initial concentration is $c_0=n_0/V=$ 8.59 mol/m³. With HI as the sole reactant, $\xi_{\max}=n_0/2=$ 0.00430 mol.

**The rigid bulb.** After 20000 s, the formulas of Step 5 give

- $c_{\mathrm{HI}}=$ 6.39 mol/m³;
- $c_{\mathrm{H_2}}=(c_0-c_{\mathrm{HI}})/2=$ 1.10 mol/m³;
- $\xi=$ 0.00110 mol, a fraction 0.256 of $\xi_{\max}$;
- $r=k\,c_{\mathrm{HI}}^2=$ 4.09 × 10⁻⁵ $\mathrm{mol\,m^{-3}\,s^{-1}}$.

**The rewritten equation.** For $\mathrm{HI}\rightarrow\tfrac12\mathrm{H_2}+\tfrac12\mathrm{I_2}$, $s=1/2$. The same gas at the same instant now has $\xi'=$ 0.00220 mol, $r'=$ 8.18 × 10⁻⁵ $\mathrm{mol\,m^{-3}\,s^{-1}}$ and $k'=$ 2.00 × 10⁻⁶ $\mathrm{m^3\,mol^{-1}\,s^{-1}}$.

**A moving wall.** Let one wall of the bulb be a bellows, held fixed until this instant and then driven outward so that $d\ln V/dt=$ 10⁻⁵ $\mathrm{s^{-1}}$. The bulb remains sealed and at 700 K.

**Predict:** just after the motion starts, has $r$ changed? Has $dc_{\mathrm{HI}}/dt$?

The concentrations are continuous, so $r=k\,c_{\mathrm{HI}}^2$ keeps its value. The concentration slopes acquire their dilution terms at once:

$$\frac{dc_{\mathrm{HI}}}{dt}=-2r-c_{\mathrm{HI}}\frac{d\ln V}{dt},\qquad \frac{dc_{\mathrm{H_2}}}{dt}=r-c_{\mathrm{H_2}}\frac{d\ln V}{dt}.$$

All entries below are in $\mathrm{mol\,m^{-3}\,s^{-1}}$:

| Species | $dc_i/dt$ | Short formula $(1/\nu_i)\,dc_i/dt$ | With dilution term restored |
|---|---|---|---|
| HI | −1.46 × 10⁻⁴ | 7.28 × 10⁻⁵ | 4.09 × 10⁻⁵ |
| H₂ | 2.99 × 10⁻⁵ | 2.99 × 10⁻⁵ | 4.09 × 10⁻⁵ |

The short formula assigns two different rates to one reaction: too large from HI and too small from H₂. Restoring $c_i\,d\ln V/dt$ brings both back to the single rate $r=$ 4.09 × 10⁻⁵ $\mathrm{mol\,m^{-3}\,s^{-1}}$.